# A Damping Sum Condition for Passivity of the Factorised Phonon Permittivity: a numerical check

```python
"""
Result under test: for the factorised phonon permittivity
  eps(w) = eps_inf * prod_j (LO_j^2 - w^2 - i gLO_j w) / (TO_j^2 - w^2 - i gTO_j w)
(time factor exp(-i w t)), absorption Im eps >= 0 at all high w requires
  A = sum(gLO) - sum(gTO) >= 0.
Symbols: w frequency, LO/TO longitudinal/transverse mode frequencies,
gLO/gTO their dampings (all in cm^-1), eps_inf electronic permittivity.
Example parameters are round numbers in the rough regime of a HfO2 gate film.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

EPS_INF = 4.5
TO = np.array([240.0, 400.0])
LO = np.array([330.0, 650.0])
G_TO = np.array([20.0, 40.0])
SETS = {
    "violating": np.array([15.0, 30.0]),
    "passive": np.array([15.0, 55.0]),
    "equality": np.array([15.0, 45.0]),
    "equality, C<0": np.array([59.0, 1.0]),
    "low-frequency failure": np.array([100.0, 55.0]),
}


def permittivity(w, g_lo, lo=LO, to=TO, g_to=G_TO, eps_inf=EPS_INF):
    w = np.asarray(w, dtype=float)[..., None]
    ratio = (lo**2 - w**2 - 1j * g_lo * w) / (to**2 - w**2 - 1j * g_to * w)
    return eps_inf * np.prod(ratio, axis=-1)


def absorption_polynomial(g_lo):
    """Coefficients in w^2, highest first, of Im(numerator * conj(denominator))/w."""
    poly = np.array([1.0 + 0j])
    for f, g in zip(LO, g_lo):
        poly = np.convolve(poly, [-1.0, -1j * g, f**2])
    for f, g in zip(TO, G_TO):
        poly = np.convolve(poly, [-1.0, 1j * g, f**2])
    return poly.imag[1::2]


def sign_changes(g_lo):
    r = np.roots(absorption_polynomial(g_lo))
    return np.sort(np.sqrt(r[(r.imag == 0) & (r.real > 0)].real))


def excess(g_lo):
    return np.sum(g_lo) - np.sum(G_TO)


def third_order(g_lo):
    return (np.sum(g_lo * LO**2 - g_lo**3 / 3)
            - np.sum(G_TO * TO**2 - G_TO**3 / 3))


# Symbolic expansion in x = 1/w for three modes
x = sp.symbols("x")
a, b, p, q = [sp.symbols(n + "1:4", positive=True) for n in "abpq"]
product = sp.Integer(1)
for j in range(3):
    product *= ((1 + sp.I * a[j] * x - p[j]**2 * x**2)
                / (1 + sp.I * b[j] * x - q[j]**2 * x**2))
first = sp.diff(product, x).subs(x, 0)
assert sp.expand(first - sp.I * (sum(a) - sum(b))) == 0
second = sp.expand(sp.diff(product, x, 2).subs(x, 0))
assert sp.expand(sp.im(second)) == 0

# Direct high-frequency values against the leading coefficient
W_HIGH = 1.0e5
tail = {}
for name, g in SETS.items():
    tail[name] = W_HIGH * permittivity(W_HIGH, g).imag / EPS_INF
    assert abs(tail[name] - excess(g)) < 0.01
    assert np.isclose(absorption_polynomial(g)[0], excess(g), atol=1e-9)
    low_slope = permittivity(0.01, g).imag / 0.01 / permittivity(0.0, g).real
    low_formula = np.sum(G_TO / TO**2) - np.sum(g / LO**2)
    assert np.isclose(low_slope, low_formula, rtol=1e-5)

# Next order when the damping sums are equal
for name in ("equality", "equality, C<0"):
    direct = permittivity(2.0e4, SETS[name]).imag * 2.0e4**3 / EPS_INF
    assert np.isclose(direct, third_order(SETS[name]), rtol=1e-2)
assert third_order(SETS["equality, C<0"]) < 0 < third_order(SETS["equality"])

# Passivity over all frequencies: polynomial roots and direct sampling
grid = np.geomspace(0.1, 1.0e5, 40001)
for name, g in SETS.items():
    sampled = bool(np.all(permittivity(grid, g).imag > 0))
    assert sampled == (len(sign_changes(g)) == 0)
    assert sampled == (name in ("passive", "equality"))
bad = SETS["violating"]
crossing = brentq(lambda w: permittivity(w, bad).imag, 700, 1500)
assert len(sign_changes(bad)) == 1
assert np.isclose(crossing, sign_changes(bad)[0], rtol=1e-7)

# Work per cycle from its definition
theta = np.linspace(0, 2 * np.pi, 4001)
field = np.cos(theta)
W_TEST = 2000.0
work = {}
for name in ("violating", "passive"):
    value = permittivity(W_TEST, SETS[name])
    disp = (value * np.exp(-1j * theta)).real
    work[name] = np.sum(0.5 * (field[1:] + field[:-1]) * np.diff(disp))
    assert np.isclose(work[name], np.pi * value.imag, rtol=1e-5)
assert work["violating"] < 0 < work["passive"]

# One mode: two inequalities are necessary and sufficient
rng = np.random.default_rng(4)
wide = np.geomspace(1e-3, 1e3, 601)
tested = passive_count = 0
for _ in range(600):
    t, g_t, g_l = 1.0, rng.uniform(0.02, 0.2), rng.uniform(0.02, 0.4)
    l = rng.uniform(1.05, 2.0)
    if min(abs(g_l / g_t - 1), abs(g_l / g_t / l**2 - 1)) < 0.01:
        continue
    vals = permittivity(wide, np.array([g_l]), np.array([l]),
                        np.array([t]), np.array([g_t]), 1.0)
    rule = g_l >= g_t and g_l / g_t <= l**2
    assert bool(np.all(vals.imag > 0)) == rule
    tested += 1
    passive_count += rule
assert 0 < passive_count < tested

# Coupled lattice coordinates with friction matrix G and field coupling s
K0 = np.diag(TO**2)
G = np.array([[20.0, 10.0], [10.0, 40.0]])
s = np.array([350.0, 450.0])


def damped_modes(K):
    M = np.block([[np.zeros((2, 2)), np.eye(2)], [-K, -G]])
    lam = np.linalg.eigvals(M)
    lam = lam[lam.imag > 0]
    lam = lam[np.argsort(abs(lam))]
    assert len(lam) == 2
    return abs(lam), -2 * lam.real


to_m, gto_m = damped_modes(K0)
lo_m, glo_m = damped_modes(K0 + np.outer(s, s))
assert np.isclose(gto_m.sum(), np.trace(G))
assert np.isclose(glo_m.sum(), np.trace(G))
for w in (50.0, 230.0, 350.0, 500.0, 900.0, 3000.0):
    u = np.linalg.solve(K0 - w**2 * np.eye(2) - 1j * w * G, s)
    eps_lattice = EPS_INF * (1 + s @ u)
    eps_product = permittivity(w, glo_m, lo_m, to_m, gto_m)
    assert np.isclose(eps_lattice, eps_product, rtol=1e-8)
    friction = EPS_INF * w * (u.conj() @ G @ u).real
    assert np.isclose(friction, eps_lattice.imag, rtol=1e-8)

# Integrated absorption: finite for equal sums, linear growth otherwise
def weighted(w, g):
    return w * permittivity(w, g).imag


eq, good = SETS["equality"], SETS["passive"]
strength = (quad(weighted, 0, 5000, args=(eq,), limit=500,
                 points=[240, 330, 400, 650])[0]
            + quad(weighted, 5000, np.inf, args=(eq,), limit=500)[0])
B = np.sum(LO**2 - TO**2) - 0.5 * np.sum(eq**2 - G_TO**2)
strength_formula = 0.5 * np.pi * EPS_INF * B
assert np.isclose(strength, strength_formula, rtol=1e-5)
growth = quad(weighted, 5e4, 1e5, args=(good,))[0] / 5e4
assert np.isclose(growth, EPS_INF * excess(good), rtol=1e-3)
tail_equals = strength / (EPS_INF * excess(good))

# Sizes for the example
to_meV = const.h * const.c * 100 / const.e * 1e3
sigma = (const.epsilon_0 * EPS_INF * excess(good)
         * 2 * np.pi * const.c * 100) / 100
above = np.linspace(crossing, 20000, 40001)
im_above = permittivity(above, bad).imag
i_min = int(np.argmin(im_above))
alpha = 4 * np.pi * W_TEST * np.sqrt(permittivity(W_TEST, bad)).imag
FILM_NM = 5.0
film_change = -alpha * FILM_NM * 1e-7

# Neglected effects
GAP_EV = 5.7
dispersion = (crossing * to_meV / 1e3 / GAP_EV)**2
two_phonon = 2 * LO.max()


def heated(g, f, t_cold=300.0, t_hot=400.0):
    half = const.h * const.c * 100 * f / (4 * const.k)
    return g * np.tanh(half / t_cold) / np.tanh(half / t_hot)


hot = {n: np.sum(heated(SETS[n], LO)) - np.sum(heated(G_TO, TO))
       for n in ("violating", "passive", "equality")}
SPREAD = 0.05


def grain_average(w):
    return 0.5 * sum(permittivity(w, bad, LO * f, TO * f).imag
                     for f in (1 - SPREAD, 1 + SPREAD))


crossing_grains = brentq(grain_average, 750, 1500)
FIT_ERROR = 0.10
error_A = FIT_ERROR * np.sqrt(np.sum(good**2) + np.sum(G_TO**2))

print("eps_inf (input):", EPS_INF)
print("TO frequencies (input), cm^-1:", TO)
print("LO frequencies (input), cm^-1:", LO)
print("TO dampings (input), cm^-1:", G_TO, " sum:", G_TO.sum())
print(f"static permittivity: {permittivity(0.0, good).real:.2f}")
for name, g in SETS.items():
    print(f"[{name}] LO dampings, cm^-1: {g}  sum: {g.sum():.0f}")
    print(f"   A = {excess(g):.0f} cm^-1; w*Im(eps)/eps_inf at "
          f"{W_HIGH:.0f} cm^-1: {tail[name]:.4f} cm^-1")
    print("   sign changes of Im eps, cm^-1:", np.round(sign_changes(g), 1))
print(f"C, equality set: {third_order(eq):.4e} cm^-3")
print(f"C, equality C<0 set: {third_order(SETS['equality, C<0']):.4e} cm^-3")
print(f"low-frequency failure set, Im eps at 50 cm^-1: "
      f"{permittivity(50.0, SETS['low-frequency failure']).imag:.4f}")
print(f"violating set, crossing: {crossing:.1f} cm^-1 = "
      f"{crossing * to_meV:.1f} meV")
print(f"violating set, most negative Im eps above crossing: "
      f"{im_above[i_min]:.5f} at {above[i_min]:.0f} cm^-1")
for name in work:
    print(f"{name} set at {W_TEST:.0f} cm^-1: Im eps "
          f"{permittivity(W_TEST, SETS[name]).imag:.5f}, "
          f"work per cycle/(eps0 E0^2) {work[name]:.5f}")
print(f"violating set, absorption coefficient at {W_TEST:.0f} cm^-1: "
      f"{alpha:.1f} cm^-1")
print(f"fractional intensity gain, one pass of {FILM_NM:.0f} nm: "
      f"{film_change:.2e}")
print(f"one-mode trials: {tested}, passive: {passive_count}")
print("lattice model, friction matrix, cm^-1:", G.tolist())
print("lattice model, field coupling s, cm^-1:", s)
print("lattice model TO, cm^-1:", np.round(to_m, 2),
      "dampings:", np.round(gto_m, 3), f"sum: {gto_m.sum():.3f}")
print("lattice model LO, cm^-1:", np.round(lo_m, 2),
      "dampings:", np.round(glo_m, 3), f"sum: {glo_m.sum():.3f}")
print(f"equality set, integral of w*Im eps: {strength:.5e} cm^-2")
print(f"same from (pi/2)*eps_inf*B: {strength_formula:.5e} cm^-2")
print(f"passive set, high-frequency conductivity: {sigma:.3f} S/cm")
print(f"passive set, cutoff where tail area equals that integral: "
      f"{tail_equals:.0f} cm^-1")
print(f"electronic gap (rough input): {GAP_EV} eV; "
      f"(crossing/gap)^2: {dispersion:.2e}")
print(f"two-phonon limit, twice top LO: {two_phonon:.0f} cm^-1; "
      f"passive-set Im eps there: {permittivity(two_phonon, good).imag:.4f}")
for name, value in hot.items():
    print(f"A at 400 K if set holds at 300 K, {name}: {value:.2f} cm^-1")
print(f"violating crossing, grains with modes +-{100 * SPREAD:.0f}%: "
      f"{crossing_grains:.1f} cm^-1")
print(f"passive set, error of A for {100 * FIT_ERROR:.0f}% independent "
      f"damping errors: {error_A:.2f} cm^-1")
print("finished without a failed check")
```

Running it gives:

```
eps_inf (input): 4.5
TO frequencies (input), cm^-1: [240. 400.]
LO frequencies (input), cm^-1: [330. 650.]
TO dampings (input), cm^-1: [20. 40.]  sum: 60.0
static permittivity: 22.47
[violating] LO dampings, cm^-1: [15. 30.]  sum: 45
   A = -15 cm^-1; w*Im(eps)/eps_inf at 100000 cm^-1: -14.9989 cm^-1
   sign changes of Im eps, cm^-1: [998.8]
[passive] LO dampings, cm^-1: [15. 55.]  sum: 70
   A = 10 cm^-1; w*Im(eps)/eps_inf at 100000 cm^-1: 10.0014 cm^-1
   sign changes of Im eps, cm^-1: []
[equality] LO dampings, cm^-1: [15. 45.]  sum: 60
   A = 0 cm^-1; w*Im(eps)/eps_inf at 100000 cm^-1: 0.0013 cm^-1
   sign changes of Im eps, cm^-1: []
[equality, C<0] LO dampings, cm^-1: [59.  1.]  sum: 60
   A = 0 cm^-1; w*Im(eps)/eps_inf at 100000 cm^-1: -0.0001 cm^-1
   sign changes of Im eps, cm^-1: [711.9]
[low-frequency failure] LO dampings, cm^-1: [100.  55.]  sum: 155
   A = 95 cm^-1; w*Im(eps)/eps_inf at 100000 cm^-1: 94.9997 cm^-1
   sign changes of Im eps, cm^-1: [205.1]
C, equality set: 1.3086e+07 cm^-3
C, equality C<0 set: -7.4886e+05 cm^-3
low-frequency failure set, Im eps at 50 cm^-1: -0.5255
violating set, crossing: 998.8 cm^-1 = 123.8 meV
violating set, most negative Im eps above crossing: -0.02830 at 1638 cm^-1
violating set at 2000 cm^-1: Im eps -0.02688, work per cycle/(eps0 E0^2) -0.08444
passive set at 2000 cm^-1: Im eps 0.03092, work per cycle/(eps0 E0^2) 0.09715
violating set, absorption coefficient at 2000 cm^-1: -166.1 cm^-1
fractional intensity gain, one pass of 5 nm: 8.30e-05
one-mode trials: 589, passive: 189
lattice model, friction matrix, cm^-1: [[20.0, 10.0], [10.0, 40.0]]
lattice model, field coupling s, cm^-1: [350. 450.]
lattice model TO, cm^-1: [240.12 399.8 ] dampings: [20.009 39.991] sum: 60.000
lattice model LO, cm^-1: [298.84 673.26] dampings: [16.335 43.665] sum: 60.000
equality set, integral of w*Im eps: 2.21724e+06 cm^-2
same from (pi/2)*eps_inf*B: 2.21724e+06 cm^-2
passive set, high-frequency conductivity: 0.751 S/cm
passive set, cutoff where tail area equals that integral: 49272 cm^-1
electronic gap (rough input): 5.7 eV; (crossing/gap)^2: 4.72e-04
two-phonon limit, twice top LO: 1300 cm^-1; passive-set Im eps there: 0.0679
A at 400 K if set holds at 300 K, violating: -21.28 cm^-1
A at 400 K if set holds at 300 K, passive: 9.73 cm^-1
A at 400 K if set holds at 300 K, equality: -2.68 cm^-1
violating crossing, grains with modes +-5%: 1001.5 cm^-1
passive set, error of A for 10% independent damping errors: 7.25 cm^-1
finished without a failed check
```
